# Why the multipole series for hydrogen and a proton must be truncated: a numerical check

```python
# RESULT UNDER TEST (hartree atomic units, clamped nuclei):
# A proton at distance R from a 1s hydrogen atom perturbs it by
#   V = 1/R - 1/|r-R|.
# The multipole series of the second-order energy,
#   -sum_l C_l / R^(2l+2),  C_l = (2l+2)! (l+2) / (2^(2l+2) l (l+1)),
# diverges for every R because the atomic tail reaches past r = R.
# Stopped at its smallest term it misses the exact second-order energy E2
# by an amount of order exp(-2R) log(R).
# E_PV is the principal-value Borel sum of the series; E1 and E3 are the
# first- and third-order energies of the same perturbation.
# E1 = exp(-2R) (1 + 1/R) is positive. At R = 20 it is 4.5e-18 hartree, far
# below the rounding error of the matrices, so the E1 printed there is noise.
import numpy as np
from math import factorial
from fractions import Fraction
from mpmath import mp, mpf
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.constants import physical_constants
from numpy.polynomial import laguerre, legendre

mp.dps = 50
HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = 1e10 * physical_constants["Bohr radius"][0]


def coefficient(l):
    return Fraction(factorial(2*l + 2) * (l + 2),
                    2**(2*l + 2) * l * (l + 1))


def term_size(l, R):
    c = coefficient(l)
    return mpf(c.numerator) / c.denominator / mpf(R)**(2*l + 2)


def finite_difference_terms(wall, R, l_values, points):
    """Second-order multipole terms of hydrogen inside a hard sphere."""
    h = wall / (points + 1)
    r = h * np.arange(1, points + 1)
    off = np.full(points - 1, -0.5 / h**2)
    diagonal = 1 / h**2 - 1 / r
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(0, 0))
    u0 = vector[:, 0] / np.sqrt(h)
    sizes = []
    for l in l_values:
        band = np.zeros((2, points))
        band[0, 1:] = off
        band[1] = diagonal + l*(l + 1) / (2*r**2) - energy[0]
        source = (r / R)**l * u0
        response = solveh_banded(band, source)
        sizes.append(h * (source @ response) / ((2*l + 1) * R**2))
    return np.array(sizes)


def second_order_exact(R):
    """E2 from the separated first-order function, by quadrature."""
    R = mpf(R)
    p = mp.exp(-2*R) * (1 + 1/R)
    J = 1/R - p

    def outer(y):
        x = y / R
        slope = -R*J/2 + (1 - J)/(2 + x)
        return mp.exp(-y) * x * (2 + x) * slope**2 / R

    def inner(s):
        slope = (-R*J/2 + (1 + J)/(2 - s)
                 + 2*p*(1 - mp.exp(R*s))/(s*(2 - s)))
        return mp.exp(-R*s) * s * (2 - s) * slope**2

    part_xi = mp.quad(outer, [0, 5, 20, 60, 150], method="gauss-legendre")
    part_eta = mp.quad(inner, [0, 0.5, 1, 1.5, 2], method="gauss-legendre")
    return -((1 - mp.exp(-2*R)) * part_xi + part_eta) / 2


def principal_value_sum(R):
    R = mpf(R)
    return (5/(2*R**2) - (1 + 1/R)**2 * mp.exp(-2*R) * mp.ei(2*R)
            + (1 - 1/R)**2 * mp.exp(2*R) * mp.e1(2*R))


def spheroidal_energies(R, n_xi=16, l_max=45):
    """E1, E2, E3 and the two lowest H2+ interaction energies, obtained from
    matrices of the full Hamiltonian in a Laguerre x Legendre basis.
    Every operator is multiplied by R^2 (xi^2-eta^2)/4."""
    x, wx = laguerre.laggauss(24)
    L = laguerre.lagvander(x, n_xi - 1)
    D = -(np.cumsum(L, axis=1) - L) - L/2
    xi = 1 + x/R

    def radial(f):
        return L.T @ ((wx*f)[:, None] * L)

    K_xi = D.T @ ((wx*(2*R*x + x**2))[:, None] * D)
    eta, we = legendre.leggauss(90)
    degrees = np.arange(l_max + 1)
    P = legendre.legvander(eta, l_max) * np.sqrt(degrees + 0.5)

    def angular(f):
        return P.T @ ((we*f)[:, None] * P)

    I_xi, I_eta = np.eye(n_xi), np.eye(l_max + 1)
    kinetic = 0.5*(np.kron(K_xi, I_eta)
                   + np.kron(I_xi, np.diag(degrees*(degrees + 1.0))))
    xi_part = np.kron(radial(xi), I_eta)
    eta_part = np.kron(I_xi, angular(eta))
    near_atom = R/2 * (xi_part - eta_part)
    near_proton = R/2 * (xi_part + eta_part)
    B = R**2/4 * (np.kron(radial(xi**2), I_eta)
                  - np.kron(I_xi, angular(eta**2)))
    c0 = np.kron(I_xi[0], P.T @ (we*np.exp(-R*eta/2)))
    c0 /= np.sqrt(c0 @ B @ c0)
    H0 = kinetic - near_atom
    V = B/R - near_proton
    E1 = c0 @ V @ c0
    b0 = B @ c0
    c1 = np.linalg.solve(H0 + 0.5*B + np.outer(b0, b0),
                         -(V @ c0 - E1*b0))
    E2 = c0 @ V @ c1
    E3 = c1 @ (V - E1*B) @ c1
    H = kinetic - near_atom - near_proton
    shifted = H + (0.52 + 1/R)*B
    molecular = []
    for parity in (0, 1):
        mask = np.tile((degrees % 2 == parity).astype(float), n_xi)
        c = c0 * mask
        for _ in range(12):
            c = np.linalg.solve(shifted, B @ c) * mask
            c /= np.sqrt(c @ B @ c)
        molecular.append(c @ H @ c / (c @ B @ c) + 1/R + 0.5)
    return E1, E2, E3, molecular[0], molecular[1]


# --- coefficients: numerical response against the closed formula
low_l = [1, 2, 3, 4, 5]
numerical = finite_difference_terms(40.0, 1.0, low_l, 8000)
formula = np.array([float(coefficient(l)) for l in low_l])
assert np.allclose(numerical, formula, rtol=3e-4, atol=0)

# --- expansion of the principal-value expression gives every coefficient
for l in range(1, 31):
    expanded = (Fraction(2*factorial(2*l + 1), 2**(2*l + 2))
                + Fraction(2*factorial(2*l - 1), 2**(2*l))
                + Fraction(4*factorial(2*l), 2**(2*l + 1)))
    assert expanded == coefficient(l)

# --- cause: an atom with a sharp edge has a convergent series outside it
wall = 6.0
l_range = np.arange(1, 81)
walled = finite_difference_terms(wall, 8.0, l_range, 6000)
ratio_outside = walled[1:] / walled[:-1]
ratio_inside = ratio_outside[-1] * (8.0/5.0)**2
free_ratio = float(term_size(80, 8) / term_size(79, 8))
assert np.all(ratio_outside < (wall/8.0)**2)
assert ratio_inside > 1 and free_ratio > 1

# --- exact second order: separated solution against full matrix response
matrix = {R: spheroidal_energies(float(R)) for R in (4, 8, 20, 30)}
for R in (4, 8):
    first = np.exp(-2.0*R) * (1 + 1/R)
    assert abs(matrix[R][0] - first) < 1e-11
    assert abs(matrix[R][1] - float(second_order_exact(R))) < 1e-10

# --- exponentially small distance between E2 and the principal-value sum
gap_rows = []
for R in (10, 20, 40):
    gap = mp.exp(2*R) * (second_order_exact(R) - principal_value_sum(R))
    a = 1 + mpf(1)/R
    law = 2*a**2*(mp.log(2*R) + mp.euler) - 2*a
    assert abs(R*(gap - law)) < 4
    gap_rows.append((R, float(gap), float(law)))

# --- size of the smallest term at large R
smallest_40 = min(term_size(l, 40) for l in range(1, 80))
smallest_ratio = float(smallest_40 * mp.exp(80) / mp.sqrt(4*mp.pi/40))
assert abs(smallest_ratio - 1) < 0.1

# --- truncation study
rows = []
for R in (4, 6, 8, 10, 12):
    exact = second_order_exact(R)
    sizes = [term_size(l, R) for l in range(1, 4*R)]
    sums = [-mp.fsum(sizes[:k]) for k in range(1, len(sizes) + 1)]
    k_small = min(range(len(sizes)), key=lambda k: sizes[k])
    k_best = min(range(len(sums)), key=lambda k: abs(sums[k] - exact))
    error_small = exact - sums[k_small]
    error_best = exact - sums[k_best]
    assert k_small + 1 == R - 1
    assert abs(sums[k_small] - principal_value_sum(R)) < sizes[k_small]
    assert error_small > sizes[k_small]
    assert k_best < k_small
    rows.append((R, float(exact), k_small + 1, float(sizes[k_small]),
                 float(error_small), k_best + 1, float(error_best)))

# --- what second order leaves out
E1, E2, E3, gerade, ungerade = matrix[20]
mean_20 = (gerade + ungerade)/2
half_20 = (ungerade - gerade)/2
assert abs(mean_20 - (E1 + E2 + E3)) < 0.1*abs(E3)
assert abs(matrix[30][2] * 30.0**7 / (-213/4) - 1) < 0.05
half_8 = (matrix[8][4] - matrix[8][3])/2
exchange_ratio = (half_8/half_20) / (8/20*np.exp(12.0))
assert abs(exchange_ratio - 1) < 0.1

# --- worked example: terms at R = 8 and their share from r > R
R = 8
exact_8 = second_order_exact(R)
print(f"R = {R} bohr = {R*BOHR_ANGSTROM:.4f} angstrom")
print("l, C_l (a.u.), term, partial sum, E2-sum (hartree), share r>R")
running = mpf(0)
for l in range(1, 15):
    def integrand(r):
        return (4*r**2*np.exp(-2*r) * (r/R)**(2*l)
                * (1/l + r/(l + 1)) / ((2*l + 1)*R**2))
    inside = quad(integrand, 0, R, epsabs=0, epsrel=1e-10)[0]
    beyond = quad(integrand, R, 80, epsabs=0, epsrel=1e-10, limit=200)[0]
    size = term_size(l, R)
    assert abs((inside + beyond)/float(size) - 1) < 1e-7
    running -= size
    print(f"{l:2d} {float(coefficient(l)):.6g} {-float(size):.4e} "
          f"{float(running):.8e} {float(exact_8 - running):+.3e} "
          f"{beyond/(inside + beyond):.4f}")
print(f"exact E2(8) = {float(exact_8):.8e} hartree"
      f" = {float(exact_8)*HARTREE_MEV:.5f} meV")
print(f"E_PV(8) = {float(principal_value_sum(8)):.8e} hartree")
print(f"exp(-16) = {np.exp(-16.0):.4e}")
outside_probability = quad(lambda r: 4*r**2*np.exp(-2*r), 8, 80,
                           epsabs=0, epsrel=1e-9)[0]
print(f"probability of r > 8 bohr = {outside_probability:.4e}")
row_8 = rows[2]
print(f"error at smallest term, R=8: {row_8[4]*HARTREE_MEV:.5f} meV")
print(f"error of closest sum, R=8: {row_8[6]*HARTREE_MEV:.5f} meV")
print("R (bohr), E2, l_small, smallest term size, error there,")
print("  l_closest, error there, error_small*exp(2R) (energies: hartree)")
for r_ in rows:
    print(f"{r_[0]:2d} {r_[1]:.6e} {r_[2]:2d} {r_[3]:.3e} {r_[4]:+.3e} "
          f"{r_[5]:2d} {r_[6]:+.3e} {r_[4]*np.exp(2.0*r_[0]):.3f}")
print("R (bohr), exp(2R)(E2-E_PV), leading law (hartree)")
for R_gap, gap, law in gap_rows:
    print(f"{R_gap:2d} {gap:.4f} {law:.4f}")
print(f"smallest term / its large-R law at R=40: {smallest_ratio:.4f}")
print(f"hard sphere radius = {wall:.1f} bohr; term ratios l=80 to l=79:")
print(f"  sphere R=8: {ratio_outside[-1]:.4f}; sphere R=5: "
      f"{ratio_inside:.4f}; free atom R=8: {free_ratio:.2f}")
for R_mol in (8, 20):
    e1, e2, e3, g, u = matrix[R_mol]
    print(f"R={R_mol} bohr: E1={e1:.4e}, E2={e2:.6e}, E3={e3:.4e} hartree")
    print(f"  H2+ gerade {g:.6e}, ungerade {u:.6e} hartree")
    print(f"  mean {(g + u)/2:.6e}, half splitting {(u - g)/2:.4e} hartree")
print(f"E3*R^7 at R=30: {matrix[30][2]*30.0**7:.3f} a.u.; limit {-213/4}")
print("all tests passed")
```

Output:

```
R = 8 bohr = 4.2334 angstrom
l, C_l (a.u.), term, partial sum, E2-sum (hartree), share r>R
 1 2.25 -5.4932e-04 -5.49316406e-04 -3.360e-05 0.0009
 2 7.5 -2.8610e-05 -5.77926636e-04 -4.995e-06 0.0082
 3 65.625 -3.9116e-06 -5.81838191e-04 -1.083e-06 0.0384
 4 1063.12 -9.9011e-07 -5.82828303e-04 -9.304e-08 0.1178
 5 27286.9 -3.9708e-07 -5.83225379e-04 +3.040e-07 0.2618
 6 1.01351e+06 -2.3045e-07 -5.83455825e-04 +5.345e-07 0.4534
 7 5.13091e+07 -1.8229e-07 -5.83638112e-04 +7.168e-07 0.6483
 8 3.3921e+09 -1.8830e-07 -5.83826411e-04 +9.051e-07 0.8048
 9 2.8358e+11 -2.4597e-07 -5.84072377e-04 +1.151e-06 0.9067
10 2.92345e+13 -3.9620e-07 -5.84468578e-04 +1.547e-06 0.9614
11 3.64213e+15 -7.7125e-07 -5.85239829e-04 +2.318e-06 0.9861
12 5.39315e+17 -1.7844e-06 -5.87024273e-04 +4.103e-06 0.9956
13 9.36097e+19 -4.8395e-06 -5.91863780e-04 +8.942e-06 0.9988
14 1.88218e+22 -1.5204e-05 -6.07067900e-04 +2.415e-05 0.9997
exact E2(8) = -5.82921346e-04 hartree = -15.86210 meV
E_PV(8) = -5.83583868e-04 hartree
exp(-16) = 1.1254e-07
probability of r > 8 bohr = 1.6318e-05
error at smallest term, R=8: 0.01950 meV
error of closest sum, R=8: -0.00253 meV
R (bohr), E2, l_small, smallest term size, error there,
  l_closest, error there, error_small*exp(2R) (energies: hartree)
 4 -9.774203e-03  3 1.001e-03 +1.847e-03  2 +8.459e-04 5.507
 6 -1.928956e-03  5 1.254e-05 +3.710e-05  3 +6.978e-06 6.037
 8 -5.829213e-04  7 1.823e-07 +7.168e-07  4 -9.304e-08 6.369
10 -2.332977e-04  9 2.836e-09 +1.366e-08  6 +2.303e-09 6.628
12 -1.111926e-04 11 4.581e-11 +2.585e-10  7 -4.164e-11 6.848
R (bohr), exp(2R)(E2-E_PV), leading law (hartree)
10 6.1885 6.4465
20 7.1926 7.3067
40 8.3171 8.3706
smallest term / its large-R law at R=40: 1.0524
hard sphere radius = 6.0 bohr; term ratios l=80 to l=79:
  sphere R=8: 0.5223; sphere R=5: 1.3370; free atom R=8: 100.59
R=8 bohr: E1=1.2660e-07, E2=-5.829213e-04, E3=-3.5902e-05 hartree
  H2+ gerade -2.570389e-03, ungerade 1.393984e-03 hartree
  mean -5.882021e-04, half splitting 1.9822e-03 hartree
R=20 bohr: E1=-4.3288e-14, E2=-1.418236e-05, E3=-4.3447e-08 hartree
  H2+ gerade -1.425933e-05, ungerade -1.419765e-05 hartree
  mean -1.422849e-05, half splitting 3.0839e-08 hartree
E3*R^7 at R=30: -54.262 a.u.; limit -53.25
all tests passed
```
